# Why optically pumped nuclear polarization in a quantum dot is bistable: test program

```python
"""Bistable optical pumping of nuclear spins in a quantum dot.

Assumption: other processes dephase the nuclei relative to one another
much faster than N W(q), yet much more slowly than 1/tau. With equal
coupling alone, correlations between nuclei stall the pumping near q = 0
and there is no hysteresis. The program does not model this dephasing.

Result under test: under this assumption the nuclear polarization q obeys
    dq/dt = W(q) (p0 - q) - loss q,
    W(q) = W0 / (1 + ((Z - A q/2)/w)^2),  w = hbar/tau,
    W0 = A^2 tau / (2 N^2 hbar^2),
and a slow field sweep is hysteretic if and only if
    h = A p0/(2 w) > 8/(3 sqrt 3) (1+kappa)^(3/2) / sqrt(kappa),
with kappa = loss/W0. The least threshold over all kappa is h = 4.
A: total hyperfine constant, N: number of spin-1/2 nuclei,
tau: mean time between electron replacements, Z: electron Zeeman energy,
p0: size of the electron polarization (mostly in the lower Zeeman state),
q: nuclear polarization in the sense that reduces the electron splitting.
Energies are in micro-eV, times in s, fields in T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.optimize import brentq

HBAR = const.hbar / const.e * 1e6
MU_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6

A = 100.0
N = 100000
tau = 0.2e-9
p0 = 0.8
loss = 50.0
g_factor = 0.5

w = HBAR / tau
W0 = (A / N) ** 2 * tau / (2 * HBAR ** 2)
kappa = loss / W0
k = 1 + 1 / kappa
h = A * p0 / (2 * w)
field_unit = w / (g_factor * MU_B)      # field giving Zeeman energy w


def mismatch(q, B):
    return g_factor * MU_B * B - A * q / 2


def flip_rate(q, B):
    return W0 / (1 + (mismatch(q, B) / w) ** 2)


def flow(q, B):
    return flip_rate(q, B) * (p0 - q) - loss * q


def steady_states(B):
    grid = np.linspace(0, p0, 20001)
    values = flow(grid, B)
    cells = np.where(values[:-1] * values[1:] < 0)[0]
    return [brentq(flow, grid[i], grid[i + 1], args=(B,), xtol=1e-14)
            for i in cells]


# --- Exact spin evolution, energies in hbar/tau and times in tau ---
times = np.linspace(0, 40, 40001)
weight = np.exp(-times)


def exact_flip_probability(n_nuclei, coupling, zeeman):
    """One nucleus up, all others and the electron down at the start.
    Basis: electron up; marked nucleus up; symmetric state of the others."""
    upper = zeeman / 2 - coupling * n_nuclei / 4
    lower = -zeeman / 2 + coupling * (n_nuclei - 2) / 4
    c1 = coupling / 2
    c2 = coupling * np.sqrt(n_nuclei - 1) / 2
    H = np.array([[upper, c1, c2], [c1, lower, 0], [c2, 0, lower]])
    energy, vec = np.linalg.eigh(H)
    psi = vec @ (np.exp(-1j * np.outer(energy, times)) * vec[1][:, None])
    left = abs(psi[0]) ** 2 + abs(psi[2]) ** 2
    return simpson(left * weight, x=times)


pair_coupling = A / N / w
collective = A ** 2 / (N * w ** 2)
worst_rate_error = 0.0
for detuning in (-3.0, 0.0, 1.0, 3.0):
    zeeman = detuning + A / (2 * w)     # the other nuclei are all down
    exact = exact_flip_probability(N, pair_coupling, zeeman)
    derived = W0 * tau / (1 + detuning ** 2)
    worst_rate_error = max(worst_rate_error, abs(exact / derived - 1))
# neglected collective corrections are of relative order `collective`
assert worst_rate_error < 2 * collective + 1e-3

# Polarization drift from the full two-spin Heisenberg Hamiltonian
sx = np.array([[0, 1], [1, 0]]) / 2
sy = np.array([[0, -1j], [1j, 0]]) / 2
sz = np.diag([0.5, -0.5])
one = np.eye(2)
small, zee, pe, pn = 0.01, 1.3, -0.8, 0.25
H2 = zee * np.kron(sz, one) + small * sum(np.kron(s, s) for s in (sx, sy, sz))
rho = np.kron(np.diag([1 + pe, 1 - pe]) / 2, np.diag([1 + pn, 1 - pn]) / 2)
en, V = np.linalg.eigh(H2)
R = V.conj().T @ rho @ V
M = V.conj().T @ (2 * np.kron(one, sz)) @ V
change = np.zeros(len(times))
for a in range(4):
    for c in range(4):
        phase = np.exp(-1j * (en[a] - en[c]) * times) - 1
        change += np.real(R[a, c] * M[c, a] * phase)
drift_exact = simpson(change * weight, x=times)
drift_derived = small ** 2 / 2 / (1 + zee ** 2) * (pe - pn)
assert abs(drift_exact / drift_derived - 1) < 1e-3


# --- Hysteresis threshold from a direct search of the balance condition ---
u_grid = np.arange(0.01, 14, 0.01)[None, :]
b_grid = np.arange(1.70, 15, 0.01)[:, None]


def threshold_formula(kap):
    return 8 / (3 * np.sqrt(3)) * (1 + kap) ** 1.5 / np.sqrt(kap)


def threshold_search(kap):
    """Smallest drive h at which the drive needed to hold u falls with u."""
    relative_rate = 1 / (1 + (b_grid - u_grid) ** 2)
    drive = u_grid + kap * u_grid / relative_rate
    falling = np.diff(drive, axis=1) < 0
    return drive[:, 1:][falling].min()


loss_poly = [64 / 27, 64 / 9, 64 / 9 - h ** 2, 64 / 27]
loss_roots = np.roots(loss_poly)
kap_edges = np.sort(loss_roots[(abs(loss_roots.imag) < 1e-9)
                               & (loss_roots.real > 0)].real)
assert len(kap_edges) == 2
for kap in (0.03, kappa, 2.0):
    ratio = threshold_search(kap) / threshold_formula(kap)
    assert 0.999 < ratio < 1.015        # the b grid has finite spacing
for kap in kap_edges:
    assert 0.999 < threshold_search(kap) / h < 1.015
scan = np.append(np.geomspace(0.03, 5, 12), 0.5)
searched = np.array([threshold_search(x) for x in scan])
least_drive = searched.min()
best_kappa = scan[searched.argmin()]
assert 3.99 < least_drive < 4.06
assert 0.3 < best_kappa < 0.8

# --- Field edges from the fold formula, then tests by counting states ---
fold_roots = np.roots([1, 0, 2 * k, -2 * h / kappa, k ** 2])
d_fold = np.sort(fold_roots[(abs(fold_roots.imag) < 1e-9)
                            & (fold_roots.real > 0)].real)
assert len(d_fold) == 2
b_fold = (3 * d_fold ** 2 + k) / (2 * d_fold)
B_high, B_low = b_fold * field_unit
assert B_low < B_high
for B in np.linspace(0.02, 2.0, 100):
    expected = 3 if B_low < B < B_high else 1
    assert len(steady_states(B)) == expected
    assert len(steady_states(-B)) == 1  # opposite electron orientation
for edge, inward in ((B_low, 1), (B_high, -1)):
    assert len(steady_states(edge + inward * 1e-3)) == 3
    assert len(steady_states(edge - inward * 1e-3)) == 1

# --- Up and down sweeps by time integration ---
step = 0.005
fields = 0.5 + step * np.arange(181)


def sweep(field_list):
    q = steady_states(field_list[0])[0]
    record = []
    for B in field_list:
        run = solve_ivp(lambda t, y: flow(y, B), (0, 4), [q],
                        method="LSODA", rtol=1e-8, atol=1e-11)
        assert run.success
        q = run.y[0, -1]
        record.append(q)
    return np.array(record)


q_up = sweep(fields)
q_down = sweep(fields[::-1])[::-1]
i_up = np.argmax(abs(np.diff(q_up)))
i_down = np.argmax(abs(np.diff(q_down)))
B_jump_up = fields[i_up + 1]
B_jump_down = fields[i_down]
assert 0 <= B_jump_up - B_high <= 2 * step
assert 0 <= B_low - B_jump_down <= 2 * step

# --- The three states at one field and the cause of the instability ---
B_work = 0.9
states = steady_states(B_work)
assert len(states) == 3
i_work = np.argmin(abs(fields - B_work))
assert abs(q_up[i_work] - states[2]) < 1e-5
assert abs(q_down[i_work] - states[0]) < 1e-5
gains, limits = [], []
for index, q in enumerate(states):
    e = 1e-6
    gain = q * (np.log(flip_rate(q + e, B_work))
                - np.log(flip_rate(q - e, B_work))) / (2 * e)
    slope = (flow(q + e, B_work) - flow(q - e, B_work)) / (2 * e)
    limit = p0 / (p0 - q)
    assert (gain > limit) == (slope > 0) == (index == 1)
    gains.append(gain)
    limits.append(limit)


# --- Finite number of nuclei: stationary birth-death distribution ---
def stationary_extrema(count, B):
    n = np.arange(count + 1)            # number of nuclei pointing down
    q = 2 * n / count - 1
    W = flip_rate(q, B)
    gain_rate = (count - n) * (W * (1 + p0) + loss) / 2
    drop_rate = n * (W * (1 - p0) + loss) / 2
    increment = np.log(gain_rate[:-1] / drop_rate[1:])
    log_prob = np.concatenate(([0.0], np.cumsum(increment)))
    turn = np.where(increment[:-1] * increment[1:] < 0)[0] + 1
    return q[turn], log_prob[turn]


q_ext, log_ext = stationary_extrema(N, B_work)
assert len(q_ext) == 3
assert np.max(abs(q_ext - np.array(states))) < 1e-3
barrier_low = log_ext[0] - log_ext[1]
barrier_high = log_ext[2] - log_ext[1]
_, log_half = stationary_extrema(N // 2, B_work)
assert abs((log_half[0] - log_half[1]) / barrier_low - 0.5) < 0.01
assert abs((log_half[2] - log_half[1]) / barrier_high - 0.5) < 0.01
assert min(barrier_low, barrier_high) > 50
assert len(stationary_extrema(N, B_low - 0.1)[0]) == 1
assert len(stationary_extrema(N, B_high + 0.1)[0]) == 1

# --- Output ---
print(f"hyperfine constant A = {A:.1f} micro-eV")
print(f"number of nuclei N = {N}")
print(f"electron replacement time tau = {tau*1e9:.2f} ns")
print(f"electron polarization p0 = {p0:.2f}")
print(f"nuclear loss rate = {loss:.1f} 1/s")
print(f"electron g factor (size) = {g_factor:.2f}")
print(f"half-width w = {w:.4f} micro-eV")
print(f"resonant flip-flop rate W0 = {W0:.2f} 1/s")
print(f"loss ratio kappa = {kappa:.4f}")
print(f"k = 1 + 1/kappa = {k:.4f}")
print(f"largest Overhauser shift A p0/2 = {A*p0/2:.2f} micro-eV")
print(f"drive h = {h:.3f} (shift in half-widths)")
print(f"threshold h_c at this kappa = {threshold_formula(kappa):.3f}")
print(f"cusp field = {np.sqrt(3*k)*field_unit:.4f} T")
print(f"field giving Zeeman energy w = {field_unit:.5f} T")
print(f"collective parameter A^2 tau^2/(N hbar^2) = {collective:.5f}")
print(f"largest relative error of flip rate (other nuclei all down) = {worst_rate_error:.5f}")
print(f"two-spin drift, exact/derived = {drift_exact/drift_derived:.6f}")
print(f"least threshold found by search = {least_drive:.3f}")
print(f"kappa at least threshold in search = {best_kappa:.3f}")
print(f"lower loss edge: kappa = {kap_edges[0]:.5f}")
print(f"lower loss edge: rate = {kap_edges[0]*W0:.3f} 1/s")
print(f"upper loss edge: kappa = {kap_edges[1]:.4f}")
print(f"upper loss edge: rate = {kap_edges[1]*W0:.1f} 1/s")
print(f"fold d at lower field edge = {d_fold[1]:.4f}")
print(f"fold d at upper field edge = {d_fold[0]:.4f}")
print(f"lower field edge (formula) = {B_low:.4f} T")
print(f"upper field edge (formula) = {B_high:.4f} T")
print(f"sweep step = {step:.3f} T")
print(f"jump in downward sweep at {B_jump_down:.3f} T")
print(f"jump in upward sweep at {B_jump_up:.3f} T")
print(f"q before, after upward jump = {q_up[i_up]:.4f}, {q_up[i_up+1]:.4f}")
print(f"q before, after downward jump = "
      f"{q_down[i_down+1]:.4f}, {q_down[i_down]:.4f}")
print(f"working field = {B_work:.2f} T")
print(f"Zeeman energy there = {g_factor*MU_B*B_work:.3f} micro-eV")
for name, q, gain, limit in zip(("low", "middle", "high"),
                                states, gains, limits):
    print(f"{name} state: q = {q:.5f}")
    print(f"  mismatch = {mismatch(q, B_work):.3f} micro-eV, "
          f"W = {flip_rate(q, B_work):.3f} 1/s")
    print(f"  log gain = {gain:.4f}, limit p0/(p0-q) = {limit:.4f}")
print(f"log barrier out of low state = {barrier_low:.1f}")
print(f"log barrier out of high state = {barrier_high:.1f}")
print("checks complete")
```

Running it gives:

```
hyperfine constant A = 100.0 micro-eV
number of nuclei N = 100000
electron replacement time tau = 0.20 ns
electron polarization p0 = 0.80
nuclear loss rate = 50.0 1/s
electron g factor (size) = 0.50
half-width w = 3.2911 micro-eV
resonant flip-flop rate W0 = 230.82 1/s
loss ratio kappa = 0.2166
k = 1 + 1/kappa = 5.6163
largest Overhauser shift A p0/2 = 40.00 micro-eV
drive h = 12.154 (shift in half-widths)
threshold h_c at this kappa = 4.439
cusp field = 0.4668 T
field giving Zeeman energy w = 0.11371 T
collective parameter A^2 tau^2/(N hbar^2) = 0.00923
largest relative error of flip rate (other nuclei all down) = 0.00230
two-spin drift, exact/derived = 0.999963
least threshold found by search = 4.014
kappa at least threshold in search = 0.489
lower loss edge: kappa = 0.01687
lower loss edge: rate = 3.894 1/s
upper loss edge: kappa = 6.3366
upper loss edge: rate = 1462.6 1/s
fold d at lower field edge = 3.9182
fold d at upper field edge = 0.2896
lower field edge (formula) = 0.7498 T
upper field edge (formula) = 1.1522 T
sweep step = 0.005 T
jump in downward sweep at 0.745 T
jump in upward sweep at 1.155 T
q before, after upward jump = 0.6537, 0.0379
q before, after downward jump = 0.1709, 0.5138
working field = 0.90 T
Zeeman energy there = 26.048 micro-eV
low state: q = 0.07037
  mismatch = 22.529 micro-eV, W = 4.823 1/s
  log gain = 0.3058, limit p0/(p0-q) = 1.0965
middle state: q = 0.39295
  mismatch = 6.400 micro-eV, W = 48.268 1/s
  log gain = 4.8557, limit p0/(p0-q) = 1.9654
high state: q = 0.57858
  mismatch = -2.882 micro-eV, W = 130.656 1/s
  log gain = -8.7132, limit p0/(p0-q) = 3.6131
log barrier out of low state = 1925.3
log barrier out of high state = 2412.0
checks complete
```
